# Choosing a velocity-Verlet time step for a 25 THz vibration: a numerical check

```python
"""Velocity-Verlet stability and accuracy for a fastest vibration of 25 THz.

Result under test: harmonic motion of frequency f is bounded for every start
only if the time step h is below h_max = 1/(pi f).  Below that limit:
  numerical angular frequency = (2/h) arcsin(omega h/2)
  largest energy dip after release from rest is at most (h/h_max)^2,
    and comes close to it at the six steps of the accuracy runs
  mean potential / mean kinetic energy = 1/(1-(h/h_max)^2)
Anharmonic motion can fail below h_max.
Symbols: omega = 2 pi f; times in fs; y = Morse range parameter * stretch.
"""
import math
import numpy as np
from scipy import constants as const

freq_thz = 25.0
freq = freq_thz * 1e-3                 # cycles per fs
omega = 2 * math.pi * freq             # rad per fs
h_max = 1 / (math.pi * freq)
temperature = 300.0


def verlet_step(x, v, acc, acceleration, h):
    """One velocity-Verlet step for any acceleration function."""
    v_half = v + 0.5 * h * acc
    x = x + h * v_half
    acc = acceleration(x)
    return x, v_half + 0.5 * h * acc, acc


def harmonic(x):
    return -omega**2 * x


# ---- Hf-O ring: limit found from trajectories, without the limit formula
mass_hf, mass_o = 178.49, 15.999       # atomic mass units
mu = mass_hf * mass_o / (mass_hf + mass_o) * const.atomic_mass
omega_si = omega * 1e15
spring = mu * omega_si**2 / 2          # N/m, two springs act on each atom
n_atoms = 12
masses = np.array([mass_hf, mass_o] * (n_atoms // 2)) * const.atomic_mass
stiffness = np.zeros((n_atoms, n_atoms))
for i in range(n_atoms):
    j = (i + 1) % n_atoms
    stiffness[i, i] += spring
    stiffness[j, j] += spring
    stiffness[i, j] -= spring
    stiffness[j, i] -= spring
dynamical = stiffness / np.sqrt(np.outer(masses, masses)) * 1e-30
top_thz = math.sqrt(np.linalg.eigvalsh(dynamical)[-1]) / (2*math.pi) * 1e3
assert abs(top_thz - freq_thz) < 1e-8

start = np.random.default_rng(4).normal(size=n_atoms)


def chain_grows(h):
    def force(x):
        return -dynamical @ x
    x, v, acc = start.copy(), np.zeros(n_atoms), force(start)
    for _ in range(4000):
        x, v, acc = verlet_step(x, v, acc, force, h)
        if np.max(np.abs(x)) > 1e6:
            return True
    return False


low, high = 10.0, 15.0
assert not chain_grows(low) and chain_grows(high)
for _ in range(17):
    middle = 0.5 * (low + high)
    if chain_grows(middle):
        high = middle
    else:
        low = middle
chain_limit = 0.5 * (low + high)
# Finite run length and the bisection width shift the result slightly.
assert abs(chain_limit / h_max - 1) < 1e-4

# ---- Exactly at the limit: linear growth; above it: exponential growth
x, v, acc = 0.0, 1.0, 0.0
for _ in range(50):
    x, v, acc = verlet_step(x, v, acc, harmonic, h_max)
assert abs(abs(x) / (50 * h_max) - 1) < 1e-8
h_above = 12.8
b = (omega * h_above)**2 / 2 - 1
growth = b + math.sqrt(b*b - 1)
x, v, acc = 1.0, 0.0, harmonic(1.0)
for _ in range(100):
    previous = x
    x, v, acc = verlet_step(x, v, acc, harmonic, h_above)
measured_growth = abs(x / previous)
assert abs(measured_growth - growth) < 1e-8

# ---- Accuracy of stable trajectories, all started at x=1 and v=0
steps = np.array([0.5, 1.0, 2.0, 4.0, 8.0, 12.0])
n_steps = 30000
xs = np.empty((n_steps + 1, len(steps)))
vs = np.empty_like(xs)
x, v = np.ones(len(steps)), np.zeros(len(steps))
acc = harmonic(x)
xs[0], vs[0] = x, v
for n in range(1, n_steps + 1):
    x, v, acc = verlet_step(x, v, acc, harmonic, steps)
    xs[n], vs[n] = x, v
potential = 0.5 * omega**2 * xs**2
kinetic = 0.5 * vs**2
energy = potential + kinetic
dip = 1 - energy.min(axis=0) / energy[0]
ratio = potential.mean(axis=0) / kinetic.mean(axis=0)
freq_num = 2 / steps * np.arcsin(omega * steps / 2) / (2 * math.pi)
assert np.allclose(dip, (steps / h_max)**2, atol=1e-3, rtol=0)
assert np.allclose(ratio, 1 / (1 - (steps / h_max)**2), rtol=2e-3)
for k, h in enumerate(steps):
    path = xs[:, k]
    idx = np.where(path[:-1] * path[1:] < 0)[0]
    times = h * (idx + path[idx] / (path[idx] - path[idx + 1]))
    counted = (len(times) - 1) / (2 * (times[-1] - times[0]))
    # Interpolation at the two end crossings limits this measurement.
    assert abs(counted / freq_num[k] - 1) < 7e-5
slip = 1 / (2 * (freq_num - freq))     # fs until the run is half a cycle ahead
n_slip = round(slip[1] / steps[1])
assert abs(xs[n_slip, 1] + math.cos(omega * n_slip * steps[1])) < 0.02
small = omega * steps[1]
assert abs((freq_num[1] / freq - 1) / (small**2 / 24) - 1) < 0.01

# ---- One anharmonic Hf-O bond: V = depth*(1-exp(-y))^2
range_parameter = 2e10                 # 1/m, a round model value
bond_stiffness = mu * omega_si**2
depth_ev = bond_stiffness / (2 * range_parameter**2) / const.e
sigma = math.sqrt(const.k * temperature / bond_stiffness)
y_start = -3 * sigma * range_parameter


def morse(y):
    return -omega**2 * (math.exp(-y) - math.exp(-2*y))


def morse_first_exit(h, y0, ceiling, count=5000):
    """First step with |y| above ceiling, or None if it stays inside."""
    y, v, acc = y0, 0.0, morse(y0)
    for n in range(1, count + 1):
        y, v, acc = verlet_step(y, v, acc, morse, h)
        if abs(y) > ceiling:
            return n
    return None


h_res = math.sqrt(3) / omega
exit_res = morse_first_exit(h_res, y_start, 5.0)
assert exit_res is not None and h_res < h_max
# Harmonic control at the same step: bounded, and repeats every three steps.
x, v, acc = y_start, 0.0, harmonic(y_start)
for _ in range(3000):
    x, v, acc = verlet_step(x, v, acc, harmonic, h_res)
    assert abs(x) < 1.001 * abs(y_start)
assert abs(x - y_start) < 1e-8
# Small start: growth at resonance, but none at a larger step off resonance.
y_small = 0.1 * y_start
h_off = 11.8
growth_step = morse_first_exit(h_res, y_small, 5 * abs(y_small))
assert growth_step is not None
assert h_off > h_res
assert morse_first_exit(h_off, y_small, 2 * abs(y_small)) is None

# The same bond at 1 fs remains bounded with a small energy error.
y, v, acc = y_start, 0.0, morse(y_start)
energy_start = 0.5 * omega**2 * (1 - math.exp(-y))**2
worst = 0.0
for _ in range(20000):
    y, v, acc = verlet_step(y, v, acc, morse, 1.0)
    e_now = 0.5*v*v + 0.5*omega**2*(1 - math.exp(-y))**2
    worst = max(worst, abs(e_now / energy_start - 1))
assert worst < 0.02
start_mev = energy_start / (0.5 * omega**2) * depth_ev * 1e3

grid = np.arange(10, 128) / 10
escaping = [h for h in grid if morse_first_exit(h, y_start, 5.0) is not None]
assert escaping and escaping[0] < h_max

curvature = 2 * math.exp(-2*y_start) - math.exp(-y_start)
delta = 1e-5
numeric_curvature = -(morse(y_start + delta) - morse(y_start - delta)) \
    / (2 * delta * omega**2)
assert abs(curvature - numeric_curvature) < 1e-7
local_limit = h_max / math.sqrt(curvature)

# ---- Neglected quantum motion and a possible hydrogen impurity
quantum = const.h * freq_thz * 1e12
thermal = const.k * temperature
mean_quantum = quantum / 2 / math.tanh(quantum / (2 * thermal))
levels = (np.arange(200) + 0.5) * quantum
weights = np.exp(-(levels - levels[0]) / thermal)
assert abs(np.sum(levels*weights)/np.sum(weights)/mean_quantum - 1) < 1e-12
oh_thz = 110.0                         # rough O-H stretch frequency
oh_limit = 1e3 / (math.pi * oh_thz)
mev = 1e-3 * const.e

print(f"Fastest frequency: {freq_thz:.1f} THz")
print(f"Angular frequency: {omega:.5f} rad/fs")
print(f"Vibration period: {1/freq:.1f} fs")
print(f"Linear stability limit: {h_max:.3f} fs")
print(f"Steps per period at limit: {1/(freq*h_max):.4f}")
print(f"Chain masses Hf, O: {mass_hf:.2f}, {mass_o:.3f} u")
print(f"Chain atoms: {n_atoms}; spring: {spring:.1f} N/m")
print(f"Chain top frequency: {top_thz:.3f} THz")
print(f"Chain limit from trajectories: {chain_limit:.3f} fs")
print(f"Growth per step at {h_above:.1f} fs: {measured_growth:.4f}")
print(f"Growth over 50 steps at {h_above:.1f} fs: {growth**50:.2e}")
print("Harmonic runs (errors in percent, slip = half cycle gained):")
for k, h in enumerate(steps):
    print(f" step {h:.1f} fs: {1/(freq*h):.2f} steps/period")
    print(f"  frequency error {100*(freq_num[k]/freq-1):.3f} %,"
          f" slip {slip[k]/1000:.4f} ps")
    print(f"  energy dip {100*dip[k]:.3f} %,"
          f" potential/kinetic {ratio[k]:.4f}")
print(f"Step for 1 % energy dip: {0.1*h_max:.3f} fs")
print(f"Temperature: {temperature:.0f} K")
print(f"Bond reduced mass: {mu/const.atomic_mass:.3f} u")
print(f"Bond stiffness: {bond_stiffness:.1f} N/m")
print(f"Morse range parameter: {range_parameter*1e-10:.1f} 1/angstrom")
print(f"Morse depth: {depth_ev:.2f} eV")
print(f"Thermal standard deviation: {sigma*1e12:.2f} pm")
print(f"Starting compression: {3*sigma*1e12:.2f} pm")
print(f"Starting bond energy: {start_mev:.1f} meV")
print(f"Local curvature factor: {curvature:.3f}")
print(f"Local step estimate: {local_limit:.2f} fs")
print(f"Three-step resonance: {h_res:.3f} fs")
print(f"Bond escapes (y>5 in size) at resonance: step {exit_res}")
print(f"Small start: {0.3*sigma*1e12:.3f} pm compression")
print(f"Small start grows fivefold at resonance: step {growth_step}")
print(f"Small start stays below twofold at: {h_off:.1f} fs")
print(f"Smallest escaping step on 0.1 fs grid: {escaping[0]:.1f} fs")
print(f"Largest Morse energy error at 1 fs: {100*worst:.3f} %")
print(f"Vibrational quantum: {quantum/mev:.1f} meV")
print(f"Classical mean energy kT: {thermal/mev:.2f} meV")
print(f"Quantum mean energy: {mean_quantum/mev:.2f} meV")
print(f"Quantum/classical energy: {mean_quantum/thermal:.3f}")
print(f"Rough O-H frequency: {oh_thz:.0f} THz; limit {oh_limit:.2f} fs")
print("success")
```

It prints:

```
Fastest frequency: 25.0 THz
Angular frequency: 0.15708 rad/fs
Vibration period: 40.0 fs
Linear stability limit: 12.732 fs
Steps per period at limit: 3.1416
Chain masses Hf, O: 178.49, 15.999 u
Chain atoms: 12; spring: 300.8 N/m
Chain top frequency: 25.000 THz
Chain limit from trajectories: 12.732 fs
Growth per step at 12.8 fs: 1.2288
Growth over 50 steps at 12.8 fs: 2.97e+04
Harmonic runs (errors in percent, slip = half cycle gained):
 step 0.5 fs: 80.00 steps/period
  frequency error 0.026 %, slip 77.7607 ps
  energy dip 0.154 %, potential/kinetic 1.0020
 step 1.0 fs: 40.00 steps/period
  frequency error 0.103 %, slip 19.3996 ps
  energy dip 0.617 %, potential/kinetic 1.0061
 step 2.0 fs: 20.00 steps/period
  frequency error 0.416 %, slip 4.8092 ps
  energy dip 2.467 %, potential/kinetic 1.0253
 step 4.0 fs: 10.00 steps/period
  frequency error 1.723 %, slip 1.1610 ps
  energy dip 9.870 %, potential/kinetic 1.1096
 step 8.0 fs: 5.00 steps/period
  frequency error 8.128 %, slip 0.2461 ps
  energy dip 39.478 %, potential/kinetic 1.6523
 step 12.0 fs: 3.33 steps/period
  frequency error 30.504 %, slip 0.0656 ps
  energy dip 88.826 %, potential/kinetic 8.9501
Step for 1 % energy dip: 1.273 fs
Temperature: 300 K
Bond reduced mass: 14.683 u
Bond stiffness: 601.6 N/m
Morse range parameter: 2.0 1/angstrom
Morse depth: 4.69 eV
Thermal standard deviation: 2.62 pm
Starting compression: 7.87 pm
Starting bond energy: 136.5 meV
Local curvature factor: 1.570
Local step estimate: 10.16 fs
Three-step resonance: 11.027 fs
Bond escapes (y>5 in size) at resonance: step 12
Small start: 0.787 pm compression
Small start grows fivefold at resonance: step 52
Small start stays below twofold at: 11.8 fs
Smallest escaping step on 0.1 fs grid: 9.0 fs
Largest Morse energy error at 1 fs: 0.711 %
Vibrational quantum: 103.4 meV
Classical mean energy kT: 25.85 meV
Quantum mean energy: 53.63 meV
Quantum/classical energy: 2.074
Rough O-H frequency: 110 THz; limit 2.89 fs
success
```
